# Threshold speed for exciting a closed-shell Fermi ring

## Problem

Electronic stopping is the loss of energy from a moving atom to electrons. A simulation of it may use a finite cell, in which the electron levels are discrete. A ring of free fermions shows what this discreteness does at low speed.

Let $N=2M+1$ spinless, non-interacting fermions of mass $m$ move on a ring of length $L$, with periodic boundary conditions and no magnetic flux through the ring. Initially they occupy the plane waves with $n=-M,\ldots,M$, where $k=2\pi n/L$. From $t=0$ an impurity acts on each fermion through a weak real potential $V(x-vt)$, periodic on the ring. Its speed $v\ge 0$ is prescribed and constant.

(a) Find the first-order probability of a transition from a filled orbital $i$ to an empty orbital $f$, and state when it is resonant.

(b) Show that no transition is resonant for $v<v_1=\pi\hbar/(mL)$. Find which transitions are resonant at and above $v_1$.

(c) Show that states with several excited fermions do not provide a lower resonant speed, if their unperturbed energies are used.

(d) Recover the stopping force of a very long ring, and find when a finite ring can imitate it.

(e) Evaluate the threshold for a ring of 40 Å with 23 filled orbitals for each spin and a weak impurity with the mass of a proton. Judge whether the result can be carried over to a cell of real aluminium.

The algebra uses atomic units, $\hbar=m=1$, so that $v_1=\pi/L$.

## Solution

### (a) The transition probability

The orbitals and their energies are

$$\phi_k(x)=\frac{e^{ikx}}{\sqrt L},\qquad E_k=\frac{k^2}{2}.$$

The perturbation is a sum of one-particle terms. To first order it therefore moves one fermion from a filled orbital $i$ to an empty orbital $f$ and leaves the others in place. Apart from a sign due to antisymmetry, the many-particle matrix element equals the one-particle one. With $q=k_f-k_i$ and the substitution $y=x-vt$,

$$\langle f|V(x-vt)|i\rangle=\frac1L\int_0^L e^{-iqx}V(x-vt)\,dx=e^{-iqvt}V_q,$$

$$V_q=\frac1L\int_0^L e^{-iqy}V(y)\,dy .$$

The shift of the integration range does not matter, because the integrand is periodic. In the interaction picture the amplitude of the excited state obeys

$$i\dot c_f=V_q\,e^{i\Delta t},\qquad \Delta=E_f-E_i-qv .$$

Integration from $c_f(0)=0$ gives

$$c_f(t)=-iV_q\,\frac{e^{i\Delta t}-1}{i\Delta}=-iV_q\,e^{i\Delta t/2}\,\frac{\sin(\Delta t/2)}{\Delta/2},$$

$$P_{i\to f}(t)=|V_q|^2\,\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}.$$

If $\Delta\neq0$, the probability oscillates and never exceeds $4|V_q|^2/\Delta^2$. If $\Delta=0$, it is $|V_q|^2t^2$. Resonance means the second case: the amplitude grows linearly in time. It requires

$$E_f-E_i=v\,(k_f-k_i).$$

The energy taken up is then the speed times the momentum taken up, which is the energy that a very heavy impurity loses when it gives up that momentum.

### (b) Why the closed shell has a threshold

Since $E_f-E_i=(k_f-k_i)(k_f+k_i)/2$, the detuning factorizes:

$$\Delta=q\left(\frac{k_i+k_f}{2}-v\right)=q\,(s\,v_1-v),\qquad s=n_i+n_f .$$

The last form follows from $(k_i+k_f)/2=\pi(n_i+n_f)/L$. A transition has $q\neq0$, so resonance requires $v=sv_1$ with integer $s$.

The exclusion principle restricts $s$. The initial orbital has $-M\le n_i\le M$, and the final one has $|n_f|\ge M+1$.

- If $n_f\ge M+1$, then $q>0$ and $s\ge(M+1)-M=1$.
- If $n_f\le-(M+1)$, then $q<0$ and $s\le-(M+1)+M=-1$.

The value $s=0$ is absent. For $0\le v<v_1$ the first group has $\Delta\ge q(v_1-v)$. The second has $\Delta=|q|(|s|v_1+v)\ge|q|(v_1+v)$. Both groups therefore satisfy

$$\Delta\ge |q|\,(v_1-v)>0,$$

and no first-order transition is resonant. Restoring the units gives

$$v_1=\frac{\pi\hbar}{mL}.$$

This proves the claim. It does not say that the impurity leaves the fermions undisturbed. Even below $v_1$, switching on the potential produces a bounded, oscillating excitation. Near threshold, as long as the detuning $\Delta=q(v_1-v)$ is large against $|V_q|$, a time of order $1/\Delta$ is needed before this oscillation can be told from resonant growth. When $\Delta$ falls below $|V_q|$, first order fails: with only the two levels kept, the probability is $\frac{4|V_q|^2}{\Delta^2+4|V_q|^2}\sin^2\!\left(\tfrac12\sqrt{\Delta^2+4|V_q|^2}\,t\right)$, which comes close to one, and the time needed grows to order $|V_q|/\Delta^2$. The threshold thus has a width of order $|V_q|/q$ in speed. For the impurity of part (e) the largest probability is about 0.5 at $0.99v_1$ and 0.99 at $0.999v_1$.

At $v=v_1$ we need $n_i+n_f=1$. With $n_f\ge M+1$ this gives $n_i\le-M$, and the filled range leaves one choice:

$$n_i=-M\quad\longrightarrow\quad n_f=M+1 .$$

Its momentum and energy are

$$q_1=\frac{2\pi N}{L},\qquad \Delta E_1=\frac12\left(\frac{2\pi}{L}\right)^2\left[(M+1)^2-M^2\right]=\frac{2\pi^2N}{L^2}=q_1v_1 .$$

If $V_{q_1}=0$, this transition is absent in first order and the first first-order resonance lies higher. The two levels still satisfy the resonance condition at $v_1$, however, and two components whose momenta add up to $q_1$ can couple them in second order, more slowly. If $V_{q_1}\ne0$, $v_1$ is the lowest resonant speed. The final state occupies $-M+1,\ldots,M+1$: it is the whole sea shifted by one momentum quantum. One fermion has been carried from the left edge to the right edge.

For a general integer $s>0$, resonance requires $n_i=s-n_f\le s-M-1$, together with $-M\le n_i\le M$. The number of allowed values is $s$ while $s\le N$, and $N$ thereafter, so there are $\min(s,N)$ resonant pairs. Between integer multiples of $v_1$ there are none.

The energy gap alone does not set the threshold. The transition $M\to M+1$ costs the same energy $\Delta E_1$, but it takes up just one momentum quantum. It has $s=2M+1=N$ and becomes resonant at $Nv_1$. The transition across the sea comes first because it takes up $N$ times as much momentum for the same energy.

The closed shell is needed for the bound $\Delta\ge|q|(v_1-v)$, and the absence of flux for the value of $v_1$. Four fermions in $n=-1,0,1,2$ can make the transition $2\to-2$, for which $s=0$; this open shell is resonant with an impurity at rest, and its detuning $|q|v$ vanishes as $v\to0$. Without flux $s$ is an integer for any filling, so an open shell, too, has no first-order resonance for $0<v<v_1$. A flux that changes the wave numbers to $2\pi(n+\varphi)/L$, with $|\varphi|<1/2$ and the same filled $n$, replaces $s$ by $s+2\varphi$. The first resonance for motion to the right is then at $(1+2\varphi)v_1$, which is below $v_1$ when $\varphi$ is negative.

For spin-1/2 fermions and a potential that does not act on spin, the argument applies to each filled spin sea separately. The threshold is unchanged.

**Growth and its end.** The law $|V_q|^2t^2$ cannot hold for long, since a probability cannot exceed one. If the resonant pair alone is kept, the amplitudes obey

$$i\dot c_f=V_qc_i,\qquad i\dot c_i=V_q^*c_f .$$

Differentiating the first equation and inserting the second gives $\ddot c_f=-|V_q|^2c_f$. With $c_i(0)=1$ and $c_f(0)=0$, the probability is $\sin^2(|V_q|t)$. The first-order law is its beginning, valid for $|V_q|t\ll1$. Within this two-state description the fermion later returns its energy, so one isolated resonance is not a steady stopping force.

A direct solution of the time-dependent Schrödinger equation shows the contrast. Take five fermions on a ring of 10 bohr, with a Gaussian potential $U e^{-y^2/(2w^2)}$ of height $U=0.004$ hartree and width $w=0.3$ bohr. The orbitals were propagated for 400 atomic units of time by the split-operator method, with 48 grid points and a time step of 0.05. At $v=v_1/2$ the largest number of excited fermions was $1.87\times10^{-6}$ in both the first and the second half of the run. At $1.5v_1$ it was $3.28\times10^{-6}$ in both halves. At $v_1$ the number reached $6.0\times10^{-3}$ at the end, as the quadratic law gives to this precision.

### (c) States with several excited fermions

Consider any other occupation of the unperturbed orbitals. It is made by emptying some orbitals of the sea and filling equally many outside it. Pair each emptied $n_i$ with one filled $n_f$, in any order. Because $|n_f|>|n_i|$, the integer $n_f+n_i$ is not zero, and

$$n_f^2-n_i^2=|n_f-n_i|\,|n_f+n_i|\ge|n_f-n_i| .$$

Summing over the pairs gives

$$\Delta E=\frac12\left(\frac{2\pi}{L}\right)^2\sum(n_f^2-n_i^2)
\ge\frac{\pi}{L}\,\frac{2\pi}{L}\sum|n_f-n_i|
\ge v_1|\Delta P| .$$

The last step uses the fact that the sum of absolute values is at least the absolute value of the sum, with $\Delta P=(2\pi/L)\sum(n_f-n_i)$.

Resonance requires $\Delta E=v\Delta P$. Every excited state has $\Delta E>0$, so this cannot be met for $0\le v<v_1$. The conclusion concerns unperturbed energies. A strong potential shifts and mixes the levels, and the inequality is then not a theory of the dynamics.

### (d) The long ring

At fixed density, define $k_F=\pi N/L$. As $L$ grows, $v_1$ falls as $1/L$ while $q_1$ stays at $2k_F$. The threshold is therefore an effect of finite size.

For a long ring write $V_q=\tilde V(q)/L$, where $\tilde V(q)=\int e^{-iqy}V(y)\,dy$. When many closely spaced transitions contribute,

$$\frac{\sin^2(\Delta t/2)}{(\Delta/2)^2}\to2\pi t\,\delta(\Delta).$$

Each resonant transition takes up energy $qv$. The power absorbed by one spin species is

$$W=\left(\frac{L}{2\pi}\right)^2\int dk_i\,dk_f\,\frac{2\pi|\tilde V(q)|^2}{L^2}\,\delta(\Delta)\,qv .$$

For $0<v<k_F$, resonance fixes $k_i=2v-k_f$. The conditions $k_i>-k_F$ and $k_f>k_F$ leave $k_F<k_f<k_F+2v$. At resonance $|\partial\Delta/\partial k_i|=q/2$, so the integral over $k_i$ gives a factor $2/q$:

$$W=\frac{1}{2\pi}\int_{k_F}^{k_F+2v}dk_f\,|\tilde V(q)|^2\,\frac2q\,qv
=\frac v\pi\int_{k_F}^{k_F+2v}dk_f\,|\tilde V(q)|^2 .$$

For $v\ll k_F$ and $\tilde V$ nearly constant over this range, $q\simeq2k_F$. The range has length $2v$, and the stopping force $F=W/v$ is

$$F=\frac{2v}{\pi}\,|\tilde V(2k_F)|^2 .$$

Thus the long ring has friction proportional to speed, with no threshold.

A finite ring can imitate this friction for a limited time. Near resonance, neighbouring transitions differ in $\Delta$ by about $2k_Fv_1$. They remain unresolved if $t\ll2\pi/(2k_Fv_1)=L/k_F$, which is the time a fermion at the Fermi speed needs to go round the ring. Within this time the friction appears even below $v_1$. The force is $F=\sum q\,\dot P_{i\to f}=\sum 2q|V_q|^2\sin(\Delta t)/\Delta$. Keep the pairs with $q\simeq\pm2k_F$, of which there are $|s|$ for each $s$, and put $\omega=2k_Fv_1$, $a=2k_Fv$. Both signs of $s$ combine into

$$F\simeq4k_F|V_{2k_F}|^2\sum_{s=-\infty}^{\infty}s\,\frac{\sin[(s\omega-a)t]}{s\omega-a}.$$

Write $s=(s\omega-a)/\omega+a/\omega$. For $0<t<2\pi/\omega=L/k_F$ the first part sums to zero, apart from fast oscillations, and $\sum_s\sin[(s\omega-a)t]/(s\omega-a)=\pi/\omega$. Hence $F=4\pi k_Fa|V_{2k_F}|^2/\omega^2=(2v/\pi)|\tilde V(2k_F)|^2$, below $v_1$ as well as above it, provided $v\ll k_F=Nv_1$. In this approximation the size of the ring drops out of the force until the scattered fermions come back. That holds roughly for the averaged force, not for the instantaneous one. For the ring and impurity of part (e), averages over windows between 0.1 and 0.9 of a round trip agree with those on a ring five times longer to about 0.01 of the long-ring value at $v_1$ and $3v_1$, but differ by up to 0.10 at $0.5v_1$ and 0.23 at $0.1v_1$. With the parameters of part (e), the force differs from that on a ring five times longer at the same density by less than 0.2 of the long-ring value between 0.1 and 0.3 of a round trip, but by up to 2.5 times ($v=0.1v_1$) and 1.4 times ($v=0.5v_1$) that value between 0.4 and 0.6 of a round trip. For the ring and impurity of part (e), where $L/k_F$ is 1.9 fs, exact evolution gives a force whose average from a quarter to three quarters of this time lies within 9 percent of the long-ring value at $v/v_1=0.1$, 0.5, 1 and 3. At the two lower speeds a fast oscillation larger than the average is superposed, so the average depends on the window: from 0.2 to 0.8 of this time it lies 33 and 20 percent above the long-ring value. The discrete levels show only later. Averaged from $t=0$ over 36 to 44 round trips, the force is at most 5 percent of the long-ring value at $v/v_1=0.1$, 0.5 and 0.7, and under 3 percent at 1.5 and 2.5, between the resonances. It rises as a resonance is approached: up to 29 percent at $0.9v_1$, about 13 times the long-ring value after 40 round trips at $0.99v_1$, and about 24 times at $v_1$ and $3v_1$. Even on resonance the friction does not last. In the frame of the impurity the sum of $k^2/2-vk$ and the potential energy is conserved and the potential is bounded, so the momentum taken up is bounded and the time-averaged force tends to zero at every speed.

### (e) Numbers, and a real aluminium cell

The ring has $L=40$ Å and $N=23$ for each spin, hence 46 electrons and $M=11$. Its Fermi wave number is $k_F=\pi\times23/40=1.81$ Å$^{-1}$, roughly that of aluminium. Inserting $\hbar$ and the electron mass gives

$$v_1=\frac{\pi\hbar}{m_eL}=0.909\ \text{Å/fs}\quad(0.0416\ \text{atomic units}).$$

The Fermi speed is $23v_1=20.9$ Å/fs. A proton at $v_1$ has a kinetic energy of 43 eV. The first resonance is $-11\to12$, with $q_1=2k_F=3.61$ Å$^{-1}$ and $\Delta E_1=\hbar q_1v_1=2.16$ eV.

For the weak impurity take a Gaussian with $U=1$ eV and $w=0.3$ Å. Its width is small compared with the ring, so

$$V_{q_1}=\frac{Uw\sqrt{2\pi}}{L}e^{-q_1^2w^2/2}
=\frac{1\times0.3\times2.507}{40}\,e^{-(3.613\times0.3)^2/2}\ \text{eV}=0.01045\ \text{eV}.$$

At $v=v_1/2$ the detuning of this transition is half of 2.16 eV, or 1.08 eV. Its probability never exceeds

$$4\left(\frac{0.01045}{1.081}\right)^2=3.7\times10^{-4}.$$

Summing the corresponding bounds over all filled orbitals, both spins and final orbitals up to $|n_f|=80$ gives at most 0.006 excited electrons in first order. At $v=v_1$, by contrast, the time $\hbar/V_{q_1}$ is 63 fs, and after 10 fs the first-order resonant probability for each spin is $(10/63.0)^2=0.025$; the exact occupation of $n=12$, which includes higher orders and the other transitions, is 0.027. It is still growing.

Some omissions hardly move the threshold. If the proton may recoil, energy conservation reads $\Delta E=vq-q^2/(2m_p)$, where $m_p$ is its mass in electron masses. The threshold becomes $v_1(1+N/m_p)$, an increase of 1.25 percent. One threshold excitation slows the proton by 2.5 percent. These shifts are small against $v_1$, but they change the detuning by 0.027 and 0.054 eV, more than the coupling $V_{q_1}=0.010$ eV. The growth over the first 10 fs is hardly affected. Later it is cut short: with only the resonant pair of each spin kept, and the proton treated quantum mechanically from a state of definite momentum, the excitation probability per spin reaches at most 0.30 at $v_1$ and 0.55 at the shifted threshold, instead of one. For a classical proton that loses the mean momentum taken up by the electrons (Ehrenfest dynamics), the maxima are 0.44 and 0.73. At 300 K, with the chemical potential midway between the last filled and first empty levels, the first empty level has an occupation of about $7\times10^{-19}$.

Three other omissions stand in the way of using $v_1$ as a threshold for real aluminium. The first removes the ground for the weak-coupling treatment; the second and third lower the first resonant speed.

**Coupling strength.** The ratio $e^2/(4\pi\varepsilon_0\hbar v_F)$ compares the Coulomb energy at distance $1/k_F$ with $\hbar v_Fk_F$. Here it is 1.05. Neither the bare charge of a proton nor the repulsion between electrons is a small perturbation by this measure. This does not show that the threshold moves. On the spinless ring, multiplying a ground state of zero momentum by $\exp(2\pi i\sum_j x_j/L)$ gives an exact eigenstate for any repulsion that depends only on the distance between fermions, with $\Delta E=v_1\Delta P$, so this resonance stays at $v_1$. The argument does not cover the shift of one spin sea alone. The Gaussian impurity has a proton's mass, but not its electric strength.

**The crystal lattice.** Add a potential $2V_G\cos(Gx)$ with a period of 4 Å, so that $G=10(2\pi/L)$, and assume $V_G=0.5$ eV. The lattice can take up part of the momentum supplied by the impurity. The transition $-11\to12$ may then use an impurity component of $23+10=33$ quanta, with resonance near $(23/33)v_1=0.70v_1$. Diagonalizing the electron Hamiltonian with the lattice gives $0.696v_1$. The coupling is weak, 0.017 of the direct one, because the lattice mixes the states by 0.032 in amplitude and the Gaussian has a smaller component at the larger momentum. The strict absence of resonance below $v_1$ is nevertheless lost, and higher orders in the lattice give further, weaker resonances below $v_1$, among them the same pair at $0.53v_1$ and the pair $11\to12$ at $0.74v_1$, each with a coupling near $10^{-4}$ of the direct one. The period and strength used here are illustrative. In face-centred cubic aluminium the component of period 4 Å along a cube axis vanishes and the first has a period of about 2 Å; with that period and the same $V_G$ the model gives $0.53v_1$ and a coupling of 0.003 of the direct one for this pair, and other pairs resonate between that speed and $v_1$, one at $0.93v_1$ with a coupling of 0.002. The level shifts due to this lattice also move the direct resonance $-11\to12$ to $0.985v_1$, with its coupling almost unchanged.

**Three dimensions.** In a cubic cell of side 40 Å, let free electrons fill all orbitals with $|\mathbf n|^2\le132$, which keeps nearly the same Fermi wave number. For an impurity moving along $x$ and able to transfer sideways momentum, resonance requires

$$\frac{v}{v_1}=\frac{|\mathbf n_f|^2-|\mathbf n_i|^2}{n_{f,x}-n_{i,x}} .$$

The transition $(-10,4,4)\to(9,6,4)$ raises $|\mathbf n|^2$ from 132 to 133 and $n_x$ by 19. It is resonant at $v_1/19=0.053v_1$, and a search over the filled and empty shells finds no lower value. Sideways motion makes the energy steps much finer than on the ring. The value depends on the shell and on the cell. The closed shell nearest to the electron density of aluminium gives $0.105v_1$ in a cube of 40.5 Å ($|\mathbf n|^2\le126$), and 0.125, 0.20 and 0.25 of the cell's own $v_1$ in cubes of 16.2, 12.15 and 8.1 Å. In the 40 Å cube the step from 132 to 133 is 0.094 eV, and at 300 K the first empty shell is 14 percent occupied, so temperature is not negligible there as it is on the ring.

A proton that enters the metal with an energy of some keV slows to speeds near $v_1$ only towards the end of its path. For a simulation there, the ring gives a warning about discrete levels and a scale for a one-dimensional cell. It does not give a speed below which electronic stopping in aluminium vanishes.
